\paragraph{``Electrons drift into holes'': whose mobility counts?}
Let $q>0$ be the elementary charge and $\varepsilon=\varepsilon_r\varepsilon_0$ the absolute permittivity. The crystal is taken as isotropic and free of applied field, with constant mobilities and carriers so dilute that each pair feels its own Coulomb field alone. Both partners move, so a pair at separation $r$ closes at the speed
\begin{equation}
v(r)=(\mu_n+\mu_p)\,\frac{q}{4\pi\varepsilon r^2}.
\end{equation}

\paragraph{``The capture sphere cancels'': why?}
For pure drift, let the electron density $n$ around a hole be uniform. The inward flux $4\pi r^2 n v$ is then the same through every sphere, which keeps the density steady. Multiplying by the hole density $p$ gives
\begin{equation}
R=\gamma np,\qquad \gamma=\frac{q(\mu_n+\mu_p)}{\varepsilon}.
\end{equation}
Each event removes one electron and one hole, so $R$ counts each pair once.

\paragraph{``Diffusion drops out'': under which condition?}
For nondegenerate carriers the Einstein relation gives the relative diffusion coefficient $D=(\mu_n+\mu_p)kT/q$. Define the Onsager radius $r_c=q^2/(4\pi\varepsilon kT)$. Let the hop length be far below $r_c$, and let the drift--diffusion law hold down to the capture radius $a$. With density $N(r)$, $N(a)=0$ and $N(\infty)=n$, the steady inward flux is
\begin{equation}
J=4\pi r^2D\left(\frac{dN}{dr}+\frac{r_c}{r^2}N\right).
\end{equation}
Multiplying by $e^{-r_c/r}/(4\pi Dr^2)$ turns the right side into $d(Ne^{-r_c/r})/dr$. Integration from $a$ to $\infty$ gives
\begin{equation}
n=\frac{J}{4\pi Dr_c}\left(1-e^{-r_c/a}\right).
\end{equation}
Since $4\pi Dr_c=\gamma$, the coefficient $J/n$ is
\begin{equation}
\gamma_a=\frac{\gamma}{1-e^{-r_c/a}},
\end{equation}
which tends to $\gamma$ for $a\ll r_c$.

\paragraph{Question: how does the coefficient respond?}
A model anthracene single crystal at 300 K has these assumed parameters: $\varepsilon_r=3.2$, $\mu_n=0.5$ and $\mu_p=1.0$ cm$^2$/(V\,s), hop length 0.6 nm and $a=1.0$ nm. Then $r_c$ is 17.4 nm, more than ten times the hop length and $a$, and $\gamma$ is 8.48 × 10⁻⁷ cm$^3$/s. Predict the response to each change, made alone:
\begin{enumerate}
\item $\mu_n$ is halved.
\item $\varepsilon_r$ is raised to 4.0.
\item The crystal is cooled to 200 K at fixed mobilities and permittivity.
\item $a$ is doubled.
\end{enumerate}
Use $\gamma$ for changes 1--3 and $\gamma_a$ for change 4.

\paragraph{Reasoning first.}
\begin{enumerate}
\item The coefficient falls, but by less than half, because the hole keeps its mobility.
\item It falls, because the attracting field weakens as $1/\varepsilon_r$.
\item It stays the same: $r_c$ grows as $1/T$ while $D$ shrinks as $T$.
\item It rises, because $e^{-r_c/a}$ grows with $a$. The rise is small because this exponential remains small.
\end{enumerate}

\paragraph{Then calculation.}
With subscripts numbering the changes,
\begin{equation}
\frac{\gamma_1}{\gamma}=\frac{\mu_n/2+\mu_p}{\mu_n+\mu_p}=0.833,
\end{equation}
\begin{equation}
\frac{\gamma_2}{\gamma}=\frac{3.2}{4.0}=0.800,
\qquad
\frac{\gamma_3}{\gamma}=\frac{D_3r_{c,3}}{Dr_c}=1.
\end{equation}
In change 3, $r_c$ itself grows by the factor 1.50. For change 4,
\begin{equation}
\frac{\gamma_{2a}}{\gamma_a}-1=\frac{1-e^{-r_c/a}}{1-e^{-r_c/(2a)}}-1,
\end{equation}
a rise of 0.0166\,\%.